# Reach, Rydberg Levels and Top Energy of a Laguerre Basis: a numerical check

```python
"""
Result under test (atomic units, nuclear charge Z, angular momentum l):
the span of r^(l+1) exp(-k r) times polynomials of degree < N
  - reaches radii up to about 2N/k,
  - represents hydrogenic levels up to n of about sqrt(N Z/k), if k N >> Z,
  - has, for large N and k N >> Z, a top pseudostate energy of about
    2 N^2 k^2 / j^2, where j is the
    first positive zero of the Bessel function J_(l+1/2) (j = pi for l = 0).
Symbols: N number of functions, k exponent, E = -Z^2/(2 nu^2) for bound
pseudostates, shift = nu - n, overlap = matrix of the Sturmian functions,
which are orthonormal with weight 1/r.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import (ai_zeros, eval_genlaguerre, gammaln,
                           roots_gegenbauer, roots_genlaguerre, spherical_jn)

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10


def sturmian_matrices(N, k, l=0, Z=1.0):
    m = np.arange(N)
    weight = m + l + 1.0
    off = 0.5 * np.sqrt((m[:-1] + 1.0) * (m[:-1] + 2 * l + 2.0))
    overlap = (np.diag(weight) - np.diag(off, 1) - np.diag(off, -1)) / k
    hamiltonian = k * np.diag(weight) - Z * np.eye(N) - 0.5 * k**2 * overlap
    return hamiltonian, overlap


def energies(N, k, l=0, Z=1.0):
    return eigh(*sturmian_matrices(N, k, l, Z), eigvals_only=True)


def level_shifts(E, Z=1.0):
    bound = E[E < 0]
    return Z / np.sqrt(-2 * bound) - np.arange(1, len(bound) + 1)


def largest_radius(N, k, l=0):
    # r in the Sturmian basis is the square of the tridiagonal overlap
    big = sturmian_matrices(N + 1, k, l)[1]
    r_matrix = (big @ big)[:N, :N]
    return eigh(r_matrix, big[:N, :N], eigvals_only=True)[-1]


# --- matrices against quadrature of the functions themselves
x, w = np.polynomial.laguerre.laggauss(40)
for l in (0, 1, 2):
    N, k, Z = 6, 0.7, 1.3
    q, dq = [], []
    for m in range(N):
        norm = np.exp(0.5 * (gammaln(m + 1) - gammaln(m + 2 * l + 2)))
        L = eval_genlaguerre(m, 2 * l + 1, x)
        dL = -eval_genlaguerre(m - 1, 2 * l + 2, x) if m > 0 else 0 * x
        q.append(norm * x**(l + 1) * L)
        dq.append(norm * ((l + 1) * x**l * L + x**(l + 1) * dL))
    q, dq = np.array(q), np.array(dq)
    r, dr = x / (2 * k), w / (2 * k)
    slope = 2 * k * (dq - 0.5 * q)
    S_num = (q * dr) @ q.T
    H_num = 0.5 * (slope * dr) @ slope.T
    H_num += (q * dr * (l * (l + 1) / (2 * r**2) - Z / r)) @ q.T
    H, S = sturmian_matrices(N, k, l, Z)
    assert np.allclose(S_num, S, atol=1e-8)
    assert np.allclose(H_num, H, atol=1e-8)
    assert np.allclose((q * dr / r) @ q.T, np.eye(N), atol=1e-8)

# --- reach: largest <r> in the span, Laguerre zero, bound, Airy estimate
airy = ai_zeros(1)[0][0]
for l in (0, 1):
    alpha = 2 * l + 2
    zero = roots_genlaguerre(100, alpha)[0][-1]
    assert abs(largest_radius(100, 1.0, l) - zero / 2) < 1e-6 * zero
    assert zero / 2 < 2 * 100 + 2 * l + 3
    turning = 4 * 100 + 2 * alpha + 2
    assert abs(zero / (turning + 2**(2/3) * airy * turning**(1/3)) - 1) < 0.01
reach_ratio = {N: largest_radius(N, 1.0) / (2 * N) for N in (25, 100, 400)}
assert abs(reach_ratio[400] - 1) < abs(reach_ratio[100] - 1) < 0.08

# --- shift of 1/6 when the wall sits at the turning point
wall_shifts = []
for N, n in ((60, 5), (200, 10), (300, 20)):
    k = (N + 1) / (n + 1 / 6)**2
    wall_shifts.append((N, n, level_shifts(energies(N, k))[n - 1]))
    assert abs(wall_shifts[-1][2] - 1 / 6) < 0.01

# --- number of good levels and of negative energies over N and k
scan = []
for N, k in ((25, 1.0), (100, 1.0), (400, 1.0), (100, 4.0), (400, 4.0)):
    good = int(np.sum(level_shifts(energies(N, k)) < 1 / 6))
    scan.append((N, k, good, np.sqrt(N / k)))
    assert abs(good - np.floor(np.sqrt((N + 1) / k) - 1 / 6)) <= 1
for l, k in ((0, 1.0), (0, 0.3), (1, 0.8), (2, 2.0)):
    zeros = roots_genlaguerre(100, 2 * l + 1)[0]
    assert np.sum(energies(100, k, l) < 0) == np.sum(zeros < 4 / k)

# --- a diffuse basis with k N < Z: the square-root count must fail
diffuse_N, diffuse_k = 10, 0.02
diffuse_E = energies(diffuse_N, diffuse_k)
diffuse_claim = np.sqrt(diffuse_N / diffuse_k)
assert diffuse_claim > diffuse_N
assert np.all(diffuse_E < 0) and level_shifts(diffuse_E)[0] > 1 / 6

# --- top energy without charge: Gegenbauer zeros, Bessel limit
for l in (0, 1, 2):
    y = roots_gegenbauer(100, l + 1)[0]
    free = energies(100, 0.9, l, Z=0.0)
    formula = np.sort(0.5 * 0.9**2 * (1 + y) / (1 - y))
    assert np.allclose(free, formula, rtol=1e-6, atol=1e-8)
    j = brentq(lambda t: spherical_jn(l, t), l + 2.0, l + 4.0)
    assert abs(free[-1] / (2 * 0.9**2 * (101 + l)**2 / j**2) - 1) < 0.01

# --- top energy with charge: linear correction, growth
c_slope = 4 / np.pi**2 * quad(lambda t: np.sin(t)**2 / t, 0, np.pi)[0]
top = {(N, k): energies(N, k)[-1]
       for N, k in ((200, 1.0), (400, 1.0), (400, 2.0))}
free_top = energies(400, 1.0, Z=0.0)[-1]
assert abs((free_top - top[400, 1.0]) / (c_slope * 401) - 1) < 0.01
power_N = np.log2(top[400, 1.0] / top[200, 1.0])
power_k = np.log2(top[400, 2.0] / top[400, 1.0])
assert abs(power_N - 2) < 0.03 and abs(power_k - 2) < 0.03

# --- worked example: hydrogen, l = 0
N, k_angstrom = 100, 2.0
k = k_angstrom * BOHR
E = energies(N, k)
shifts = level_shifts(E)
good = int(np.sum(shifts < 1 / 6))
negative = int(np.sum(E < 0))
H0, S0 = sturmian_matrices(N, k, Z=0.0)
E_free, vectors = eigh(H0, S0)
inverse_r = vectors[:, -1] @ vectors[:, -1]
lower = E_free[-1] - inverse_r
assert lower - 1e-6 <= E[-1] <= E_free[-1] + 1e-6
cot_formula = 0.5 * k**2 / np.tan(np.pi / (2 * (N + 1)))**2
assert abs(E_free[-1] / cot_formula - 1) < 1e-8
assert abs(inverse_r / (c_slope * k * (N + 1)) - 1) < 0.01

# exact hydrogen functions projected on the span, quadrature in sqrt(r)
t, wt = np.polynomial.legendre.leggauss(800)
s = 12.5 * (t + 1)
r, dr = s**2, 12.5 * wt * 2 * s
xb = 2 * k * r
basis = np.array([xb * np.exp(-xb / 2) * eval_genlaguerre(m, 1, xb)
                  / np.sqrt(m + 1) for m in range(N)])
assert np.allclose((basis * dr) @ basis.T, S0, atol=1e-6 * N)
lost = {}
for n in range(1, 13):
    xn = 2 * r / n
    u = xn * np.exp(-xn / 2) * eval_genlaguerre(n - 1, 1, xn)
    u /= np.sqrt(np.sum(u**2 * dr))
    b = basis @ (u * dr)
    lost[n] = 1 - b @ np.linalg.solve(S0, b)
assert lost[8] < 0.01 and lost[12] > 0.1

print(f"number of functions N = {N}")
print(f"exponent k = {k_angstrom:.3f} 1/angstrom")
print(f"exponent k in atomic units = {k:.5f}")
print(f"product k N in atomic units (Z = 1) = {k*N:.2f}")
print(f"reach, estimate 2N/k = {2*N/k*BOHR:.2f} angstrom")
print(f"reach, largest <r> in the span = {largest_radius(N, k)*BOHR:.2f} angstrom")
print(f"reach, upper bound (2N+3)/k = {(2*N+3)/k*BOHR:.2f} angstrom")
print(f"levels, estimate sqrt(N/k) = {np.sqrt(N/k):.3f}")
print(f"levels, sqrt((N+1)/k) - 1/6 = {np.sqrt((N+1)/k)-1/6:.3f}")
print(f"levels with shift below 1/6, counted = {good}")
print(f"negative energies, estimate (4/pi)sqrt(N/k) = {4/np.pi*np.sqrt(N/k):.3f}")
print(f"negative energies, counted = {negative}")
print(f"top energy, estimate (2/pi^2)N^2k^2 = {2/np.pi**2*(N*k)**2*HARTREE:.1f} eV")
print(f"top energy, Z = 0, cot^2 formula = {cot_formula*HARTREE:.1f} eV")
print(f"top energy, lower bound = {lower*HARTREE:.1f} eV")
print(f"top energy, Z = 1, diagonalized = {E[-1]*HARTREE:.1f} eV")
print(f"constant c in <1/r> = c k (N+1): {c_slope:.5f}")
print("n, exact energy (eV), basis energy (eV), shift, lost norm")
for n in (1, 5, 7, 8, 9, 10, 11, 12):
    if n <= negative:
        print(f"  {n:2d} {-HARTREE/(2*n*n):11.6f} {E[n-1]*HARTREE:11.6f}"
              f" {shifts[n-1]:9.5f} {abs(lost[n]):9.2e}")
print("reach/(2N/k) for l = 0:")
for size, ratio in reach_ratio.items():
    print(f"  N = {size}: {ratio:.4f}")
print("shift with the wall at the turning point (predicted 1/6):")
for size, n, value in wall_shifts:
    print(f"  N = {size}, n = {n}: {value:.5f}")
print("scan: N, k (atomic units), counted good levels, sqrt(N/k)")
for size, exponent, count, estimate in scan:
    print(f"  {size} {exponent:.1f} {count} {estimate:.2f}")
print(f"power of N in top energy, N = 200 to 400: {power_N:.4f}")
print(f"power of k in top energy, k = 1 to 2: {power_k:.4f}")
print(f"diffuse basis: N = {diffuse_N}, k = {diffuse_k} (atomic units)")
print(f"  sqrt(N/k) = {diffuse_claim:.2f}, negative energies = {np.sum(diffuse_E < 0)}")
print(f"  lowest energy = {diffuse_E[0]*HARTREE:.4f} eV")
print(f"  shift of the lowest level = {level_shifts(diffuse_E)[0]:.3f}")
print("every check passed")
```

It prints:

```
number of functions N = 100
exponent k = 2.000 1/angstrom
exponent k in atomic units = 1.05835
product k N in atomic units (Z = 1) = 105.84
reach, estimate 2N/k = 100.00 angstrom
reach, largest <r> in the span = 94.72 angstrom
reach, upper bound (2N+3)/k = 101.50 angstrom
levels, estimate sqrt(N/k) = 9.720
levels, sqrt((N+1)/k) - 1/6 = 9.602
levels with shift below 1/6, counted = 9
negative energies, estimate (4/pi)sqrt(N/k) = 12.376
negative energies, counted = 12
top energy, estimate (2/pi^2)N^2k^2 = 61765.1 eV
top energy, Z = 0, cot^2 formula = 62996.4 eV
top energy, lower bound = 61559.6 eV
top energy, Z = 1, diagonalized = 61562.6 eV
constant c in <1/r> = c k (N+1): 0.49397
n, exact energy (eV), basis energy (eV), shift, lost norm
   1  -13.605693  -13.605693   0.00000  5.24e-14
   5   -0.544228   -0.544228   0.00000  2.89e-15
   7   -0.277667   -0.277667   0.00000  1.83e-08
   8   -0.212589   -0.212577   0.00022  4.00e-05
   9   -0.167972   -0.166991   0.02639  7.63e-03
  10   -0.136057   -0.125367   0.41764  1.82e-01
  11   -0.112444   -0.074322   2.53015  6.13e-01
  12   -0.094484   -0.011828  21.91589  6.77e-01
reach/(2N/k) for l = 0:
  N = 25: 0.8899
  N = 100: 0.9472
  N = 400: 0.9767
shift with the wall at the turning point (predicted 1/6):
  N = 60, n = 5: 0.16426
  N = 200, n = 10: 0.16579
  N = 300, n = 20: 0.16634
scan: N, k (atomic units), counted good levels, sqrt(N/k)
  25 1.0 4 5.00
  100 1.0 9 10.00
  400 1.0 19 20.00
  100 4.0 4 5.00
  400 4.0 9 10.00
power of N in top energy, N = 200 to 400: 2.0016
power of k in top energy, k = 1 to 2: 2.0044
diffuse basis: N = 10, k = 0.02 (atomic units)
  sqrt(N/k) = 22.36, negative energies = 10
  lowest energy = -3.0192 eV
  shift of the lowest level = 1.123
every check passed
```
